# A failing check and its repair

Subject: Derivative coupling, diagonal correction and geometric phase at a circular cone.

```python
"""Conical intersection W = g (x sigma_z + y sigma_x), nuclear mass M, hbar = 1.

Result under test: the derivative coupling is 1/(2 rho), the diagonal
correction is 1/(8 M rho^2), and the angular kinetic energy of the two coupled
surfaces is [mu^2 + 1/4 - mu sigma_y] / (2 M rho^2).  The geometric phase makes
mu half-integer; for |mu| = 1/2 one combination of surfaces has no barrier.
On one surface alone the barrier number is mu^2 + 1/4 and nothing cancels.

Symbols: rho, phi polar coordinates; omega frequency of the common harmonic
potential; s square root of the barrier number; atomic units throughout.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import eval_genlaguerre, gammaln, roots_genlaguerre

MASS = 2000.0
OMEGA = 0.005
LENGTH = 1.0 / np.sqrt(MASS * OMEGA)
SLOPES = {"strong": 0.05, "weak": 0.001}
TO_CM = physical_constants["hartree-inverse meter relationship"][0] / 100.0
SIGMA_X = np.array([[0.0, 1.0], [1.0, 0.0]])
SIGMA_Y = np.array([[0.0, -1.0j], [1.0j, 0.0]])
SIGMA_Z = np.diag([1.0, -1.0])


def electronic_states(x, y, warp=0.0):
    """Eigenvectors (lower, upper) of the cone, optionally with quadratic terms."""
    matrix = ((x + warp * (x * x - y * y)) * SIGMA_Z
              + (y - 2.0 * warp * x * y) * SIGMA_X)
    return np.linalg.eigh(matrix)[1]


def numerical_couplings(rho, phi, warp=0.0):
    """Angular and radial coupling and both diagonal corrections by differences."""
    x, y = rho * np.cos(phi), rho * np.sin(phi)
    center = electronic_states(x, y, warp)
    step = 1e-4 * rho
    directions = [(-np.sin(phi), np.cos(phi)), (np.cos(phi), np.sin(phi))]
    gradients = []
    for ux, uy in directions:
        shifted = []
        for sign in (1, -1):
            v = electronic_states(x + sign * step * ux,
                                  y + sign * step * uy, warp)
            shifted.append(v * np.sign(np.sum(v * center, axis=0)))
        gradients.append((shifted[0] - shifted[1]) / (2 * step))
    angular, radial = [abs(center[:, 0] @ d[:, 1]) for d in gradients]
    correction = sum(np.sum(d * d, axis=0) for d in gradients) / (2 * MASS)
    return angular, radial, correction


def loop_sign(x_center, radius):
    """Sign of the lower state after transport around a closed circle."""
    angles = np.linspace(0, 2 * np.pi, 60, endpoint=False)
    states = [electronic_states(x_center + radius * np.cos(t),
                                radius * np.sin(t))[:, 0] for t in angles]
    overlaps = [states[i] @ states[(i + 1) % 60] for i in range(60)]
    return int(np.sign(np.prod(overlaps)))


def rho_matrix(s_left, s_right, size):
    """Elements of rho between planar oscillator functions behaving as rho^s."""
    nodes, weights = roots_genlaguerre(size + 2, (s_left + s_right + 1) / 2)

    def table(s):
        return np.array([np.exp(0.5 * (gammaln(n + 1) - gammaln(n + s + 1)))
                         * eval_genlaguerre(n, s, nodes) for n in range(size)])
    return LENGTH * (table(s_left) * weights) @ table(s_right).T


def oscillator_diagonal(s, size):
    return np.diag(OMEGA * (2 * np.arange(size) + s + 1))


def one_surface(barrier, slope, size=32):
    """Lowest level on the lower surface with a given barrier number."""
    s = np.sqrt(barrier)
    matrix = oscillator_diagonal(s, size) - slope * rho_matrix(s, s, size)
    return np.linalg.eigvalsh(matrix)[0]


def two_surfaces(mu, slope, size=32):
    """Lowest coupled level and the weight of its sigma_y = -1 component."""
    s_plus, s_minus = abs(mu - 0.5), abs(mu + 0.5)
    coupling = slope * rho_matrix(s_plus, s_minus, size)
    matrix = np.block([[oscillator_diagonal(s_plus, size), coupling],
                       [coupling.T, oscillator_diagonal(s_minus, size)]])
    values, vectors = np.linalg.eigh(matrix)
    return values[0], np.sum(vectors[size:, 0] ** 2)


def cartesian_reference(slope, quanta=36):
    """Diabatic levels in a Cartesian basis; mean L^2 in the lowest doublet."""
    lower = np.diag(np.sqrt(np.arange(1, quanta + 1)), 1)
    one = np.eye(quanta + 1)
    nx, ny = np.divmod(np.arange((quanta + 1) ** 2), quanta + 1)
    keep = np.flatnonzero(nx + ny <= quanta)
    pick = np.ix_(keep, keep)
    position = LENGTH * (lower + lower.T) / np.sqrt(2)
    x_mat = np.kron(position, one)[pick]
    y_mat = np.kron(one, position)[pick]
    rotation = (np.kron(lower.T, lower) - np.kron(lower, lower.T))[pick]
    free = np.diag(OMEGA * (nx + ny + 1.0)[keep])
    matrix = (np.kron(np.eye(2), free)
              + slope * (np.kron(SIGMA_Z, x_mat) + np.kron(SIGMA_X, y_mat)))
    values, vectors = eigh(matrix, subset_by_index=[0, 3])
    rotated = [rotation @ part for part in np.split(vectors[:, :2], 2)]
    return values, sum(np.sum(r * r) for r in rotated) / 2


def radial_grid_level(barrier, slope, points=4000, end=3.0):
    """Lowest lower-surface level by finite differences for sqrt(rho)*psi."""
    step = end / (points + 1)
    r = step * np.arange(1, points + 1)
    potential = ((barrier - 0.25) / (2 * MASS * r * r)
                 + 0.5 * MASS * OMEGA ** 2 * r * r - slope * r)
    diagonal = potential + 1 / (MASS * step ** 2)
    off = np.full(points - 1, -1 / (2 * MASS * step ** 2))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


# Electronic derivatives computed directly from diagonalized matrices.
print(f"mass M = {MASS:.0f} electron masses")
print(f"harmonic quantum = {OMEGA:.4f} hartree = {OMEGA * TO_CM:.1f} cm^-1")
print(f"oscillator length = {LENGTH:.4f} bohr")
for rho in (0.1, 0.2, 0.5, 1.0):
    for phi in (0.4, 2.0, 4.5):
        angular, radial, correction = numerical_couplings(rho, phi)
        assert abs(angular * 2 * rho - 1) < 1e-6
        assert radial * rho < 1e-6
        assert np.allclose(correction * 8 * MASS * rho ** 2, 1, atol=1e-6)
    print(f"rho = {rho:.1f} bohr: coupling = {angular:.4f} bohr^-1, "
          f"correction = {correction[0]:.4e} hartree "
          f"= {correction[0] * TO_CM:.2f} cm^-1")

# A cone with quadratic terms approaches the same law at small radius.
for rho in (0.002, 0.001):
    deviation = rho * numerical_couplings(rho, 0.4, warp=1.0)[0] - 0.5
    predicted = -1.5 * rho * np.cos(1.2)
    assert abs(deviation / predicted - 1) < 0.02
    print(f"warped cone (b = 1 bohr^-1, phi = 0.4 rad), rho = {rho:.3f} bohr: "
          f"rho*coupling - 1/2 = {deviation:.3e}")

sign_around, sign_beside = loop_sign(0.0, 1.0), loop_sign(2.0, 1.0)
assert sign_around == -1 and sign_beside == 1
print(f"sign after loop around apex = {sign_around:+d}, "
      f"beside apex = {sign_beside:+d}")

# Cartesian Laplacian of the total function against the transformed operator.
X, Y, R = sp.symbols("x y r", positive=True)
radius, angle = sp.sqrt(X ** 2 + Y ** 2), sp.atan2(Y, X)
f_upper, f_lower = R ** 2 * sp.exp(-R), R * sp.exp(-R ** 2)
frame = sp.Matrix([[sp.cos(angle / 2), -sp.sin(angle / 2)],
                   [sp.sin(angle / 2), sp.cos(angle / 2)]])
point = {X: sp.Rational(7, 10), Y: sp.Rational(2, 5)}
for mu in (sp.Rational(1, 2), sp.Integer(0), sp.Rational(3, 2), sp.Integer(-1)):
    phase = sp.exp(sp.I * mu * angle)
    total = frame * sp.Matrix([f_upper.subs(R, radius) * phase,
                               f_lower.subs(R, radius) * phase])
    laplacian = total.applyfunc(lambda u: sp.diff(u, X, 2) + sp.diff(u, Y, 2))
    direct = -(frame.T * laplacian) / phase
    direct = [complex(sp.N(u.subs(point))) for u in direct]
    r_value = radius.subs(point)
    formula = []
    for own, other, sign in ((f_upper, f_lower, 1), (f_lower, f_upper, -1)):
        expression = (-sp.diff(own, R, 2) - sp.diff(own, R) / R
                      + ((mu ** 2 + sp.Rational(1, 4)) * own
                         + sign * sp.I * mu * other) / R ** 2)
        formula.append(complex(sp.N(expression.subs(R, r_value))))
    assert np.allclose(direct, formula, atol=1e-10)

for mu in (0.0, 0.5, 1.0, 1.5):
    root = mu * np.eye(2) - SIGMA_Y / 2
    numbers = np.linalg.eigvalsh(root @ root)
    print(f"mu = {mu:.1f}: two-surface barrier numbers = "
          f"{abs(numbers[0]):.2f}, {numbers[1]:.2f}; "
          f"one-surface number = {(root @ root)[0, 0].real:.2f}")

# Levels of the complete model and of its approximations.
for label, slope in SLOPES.items():
    full, weight = two_surfaces(0.5, slope)
    no_phase = two_surfaces(0.0, slope)[0]
    both = one_surface(0.5, slope)
    single_term = one_surface(0.25, slope)
    neither = one_surface(0.0, slope)
    reference, mean_l2 = cartesian_reference(slope)

    assert np.allclose(reference[:2], full, rtol=0, atol=1e-9)
    assert abs(mean_l2 - weight) < 1e-6
    assert abs(no_phase - single_term) < 1e-8
    assert full <= both
    for barrier, level in ((0.0, neither), (0.25, single_term), (0.5, both)):
        assert abs(one_surface(barrier, slope, 45) - level) < 1e-8
    for barrier, level in ((0.25, single_term), (0.5, both)):
        assert abs(radial_grid_level(barrier, slope) - level) < 1e-7

    crossover = (8 * MASS * slope) ** (-1 / 3)
    minimum = slope / (MASS * OMEGA ** 2)
    print(f"{label} case: slope g = {slope:.3f} hartree/bohr")
    print(f"  radius of lower-surface minimum = {minimum:.4f} bohr")
    print(f"  crossover radius rho_c = {crossover:.4f} bohr")
    print(f"  full two-state level, mu = 1/2: {full:.7f} hartree "
          f"= {full * TO_CM:.2f} cm^-1")
    print(f"  Cartesian diabatic level: {reference[0]:.7f} hartree")
    print(f"  two-state without phase, mu = 0: {no_phase:.7f} hartree")
    for name, level in (("phase and correction", both),
                        ("phase only or correction only", single_term),
                        ("neither", neither)):
        print(f"  one surface, {name}: {level:.7f} hartree, "
              f"error {(level - full) * TO_CM:+.3f} cm^-1")
    print(f"  weight of component with barrier = {weight:.4f}")

    if label == "strong":
        assert abs(both - full) < 0.1 * abs(single_term - full)
        assert abs(single_term - full) < abs(neither - full)
        full_next = two_surfaces(1.5, slope)[0]
        assert np.allclose(reference[2:], full_next, rtol=0, atol=1e-9)
        gap_full = full_next - full
        gap_phase = one_surface(2.5, slope) - both
        gap_no_phase = one_surface(1.25, slope) - single_term
        assert abs(gap_phase - gap_full) < 0.1 * abs(gap_no_phase - gap_full)
        print(f"  first angular gap: full {gap_full * TO_CM:.2f}, one surface "
              f"with phase {gap_phase * TO_CM:.2f}, "
              f"without {gap_no_phase * TO_CM:.2f} cm^-1")
    else:
        assert abs(neither - full) < abs(single_term - full) < abs(both - full)
        assert weight < 0.05
        print(f"  lowering by the phase in the two-state problem = "
              f"{(no_phase - full) * TO_CM:.2f} cm^-1")

print("all tests passed")
```

Output of this version:

```
mass M = 2000 electron masses
harmonic quantum = 0.0050 hartree = 1097.4 cm^-1
oscillator length = 0.3162 bohr
rho = 0.1 bohr: coupling = 5.0000 bohr^-1, correction = 6.2500e-03 hartree = 1371.72 cm^-1
rho = 0.2 bohr: coupling = 2.5000 bohr^-1, correction = 1.5625e-03 hartree = 342.93 cm^-1
rho = 0.5 bohr: coupling = 1.0000 bohr^-1, correction = 2.5000e-04 hartree = 54.87 cm^-1
rho = 1.0 bohr: coupling = 0.5000 bohr^-1, correction = 6.2500e-05 hartree = 13.72 cm^-1
warped cone (b = 1 bohr^-1, phi = 0.4 rad), rho = 0.002 bohr: rho*coupling - 1/2 = -1.091e-03
warped cone (b = 1 bohr^-1, phi = 0.4 rad), rho = 0.001 bohr: rho*coupling - 1/2 = -5.446e-04
sign after loop around apex = -1, beside apex = +1
mu = 0.0: two-surface barrier numbers = 0.25, 0.25; one-surface number = 0.25
mu = 0.5: two-surface barrier numbers = 0.00, 1.00; one-surface number = 0.50
mu = 1.0: two-surface barrier numbers = 0.25, 2.25; one-surface number = 1.25
mu = 1.5: two-surface barrier numbers = 1.00, 4.00; one-surface number = 2.50
strong case: slope g = 0.050 hartree/bohr
  radius of lower-surface minimum = 1.0000 bohr
  crossover radius rho_c = 0.1077 bohr
  full two-state level, mu = 1/2: -0.0224250 hartree = -4921.72 cm^-1
  Cartesian diabatic level: -0.0224250 hartree
  two-state without phase, mu = 0: -0.0224996 hartree
  one surface, phase and correction: -0.0224242 hartree, error +0.170 cm^-1
  one surface, phase only or correction only: -0.0224996 hartree, error -16.374 cm^-1
  one surface, neither: -0.0225764 hartree, error -33.233 cm^-1
  weight of component with barrier = 0.4982
  first angular gap: full 125.67, one surface with phase 126.22, without 65.01 cm^-1
Traceback (most recent call last):
  File "check.py", line 198, in <module>
    assert abs(radial_grid_level(barrier, slope) - level) < 1e-7
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The physics and the printed levels stand; the fault was in the independent radial finite-difference check. It solved for sqrt(rho)*psi, which for barrier number 1/2 rises from the apex as rho^1.207. The three-point formula is inaccurate for such a non-smooth function, and this matters in the weak case, where the nuclear density is centred on the apex and spreads around it. The check now factors out rho^s and discretizes the smooth remainder in flux form, with the tolerance unchanged at 1e-7, and it now also covers barrier number 0, which was not checked this way before.

The change:

```diff
@@ -112,11 +112,18 @@
 
 def radial_grid_level(barrier, slope, points=4000, end=3.0):
-    """Lowest lower-surface level by finite differences for sqrt(rho)*psi."""
-    step = end / (points + 1)
-    r = step * np.arange(1, points + 1)
-    potential = ((barrier - 0.25) / (2 * MASS * r * r)
-                 + 0.5 * MASS * OMEGA ** 2 * r * r - slope * r)
-    diagonal = potential + 1 / (MASS * step ** 2)
-    off = np.full(points - 1, -1 / (2 * MASS * step ** 2))
+    """Lowest lower-surface level on a grid, for psi = rho^s times smooth chi.
+
+    chi obeys -(w chi')'/(2 M w) + V chi = E chi with w = rho^(2s+1); fluxes
+    w chi' are taken at cell faces and w is integrated over each cell.
+    """
+    s = np.sqrt(barrier)
+    step = end / points
+    faces = step * np.arange(points + 1)
+    r = 0.5 * (faces[1:] + faces[:-1])
+    flux = faces ** (2 * s + 1) / (2 * MASS * step)
+    volume = np.diff(faces ** (2 * s + 2)) / (2 * s + 2)
+    potential = 0.5 * MASS * OMEGA ** 2 * r * r - slope * r
+    diagonal = (flux[1:] + flux[:-1]) / volume + potential
+    off = -flux[1:-1] / np.sqrt(volume[1:] * volume[:-1])
     return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                             select="i", select_range=(0, 0))[0]
@@ -195,5 +202,4 @@
     for barrier, level in ((0.0, neither), (0.25, single_term), (0.5, both)):
         assert abs(one_surface(barrier, slope, 45) - level) < 1e-8
-    for barrier, level in ((0.25, single_term), (0.5, both)):
         assert abs(radial_grid_level(barrier, slope) - level) < 1e-7
 
```

After the repair:

```
mass M = 2000 electron masses
harmonic quantum = 0.0050 hartree = 1097.4 cm^-1
oscillator length = 0.3162 bohr
rho = 0.1 bohr: coupling = 5.0000 bohr^-1, correction = 6.2500e-03 hartree = 1371.72 cm^-1
rho = 0.2 bohr: coupling = 2.5000 bohr^-1, correction = 1.5625e-03 hartree = 342.93 cm^-1
rho = 0.5 bohr: coupling = 1.0000 bohr^-1, correction = 2.5000e-04 hartree = 54.87 cm^-1
rho = 1.0 bohr: coupling = 0.5000 bohr^-1, correction = 6.2500e-05 hartree = 13.72 cm^-1
warped cone (b = 1 bohr^-1, phi = 0.4 rad), rho = 0.002 bohr: rho*coupling - 1/2 = -1.091e-03
warped cone (b = 1 bohr^-1, phi = 0.4 rad), rho = 0.001 bohr: rho*coupling - 1/2 = -5.446e-04
sign after loop around apex = -1, beside apex = +1
mu = 0.0: two-surface barrier numbers = 0.25, 0.25; one-surface number = 0.25
mu = 0.5: two-surface barrier numbers = 0.00, 1.00; one-surface number = 0.50
mu = 1.0: two-surface barrier numbers = 0.25, 2.25; one-surface number = 1.25
mu = 1.5: two-surface barrier numbers = 1.00, 4.00; one-surface number = 2.50
strong case: slope g = 0.050 hartree/bohr
  radius of lower-surface minimum = 1.0000 bohr
  crossover radius rho_c = 0.1077 bohr
  full two-state level, mu = 1/2: -0.0224250 hartree = -4921.72 cm^-1
  Cartesian diabatic level: -0.0224250 hartree
  two-state without phase, mu = 0: -0.0224996 hartree
  one surface, phase and correction: -0.0224242 hartree, error +0.170 cm^-1
  one surface, phase only or correction only: -0.0224996 hartree, error -16.374 cm^-1
  one surface, neither: -0.0225764 hartree, error -33.233 cm^-1
  weight of component with barrier = 0.4982
  first angular gap: full 125.67, one surface with phase 126.22, without 65.01 cm^-1
weak case: slope g = 0.001 hartree/bohr
  radius of lower-surface minimum = 0.0200 bohr
  crossover radius rho_c = 0.3969 bohr
  full two-state level, mu = 1/2: 0.0049800 hartree = 1092.99 cm^-1
  Cartesian diabatic level: 0.0049800 hartree
  two-state without phase, mu = 0: 0.0071410 hartree
  one surface, phase and correction: 0.0081489 hartree, error +695.488 cm^-1
  one surface, phase only or correction only: 0.0071410 hartree, error +474.267 cm^-1
  one surface, neither: 0.0047177 hartree, error -57.582 cm^-1
  weight of component with barrier = 0.0040
  lowering by the phase in the two-state problem = 474.27 cm^-1
all tests passed
```
